\section*{Question}

A hydrogen atom binds on top of one carbon atom of a graphene sheet. Around it I expect a state at the Dirac energy, spread over several nanometres and modulated in a $\sqrt3\times\sqrt3$ pattern. How does its wave function follow from the lattice equations, why does it fall off as $1/r$, and is such a state localized? I would like to see the relative sign of the two valley terms and the size dependence of the inverse participation ratio.

\section*{Answer}

The state lives on the sublattice opposite to the host carbon. It decays as $1/r$, its squared norm grows as $\ln L$ with the radius $L$, and its inverse participation ratio falls as $1/\ln^2 N_c$ with the number $N_c$ of carbon sites.

\subsection*{Premises}

Take independent electrons on an infinite, flat honeycomb lattice with one orbital per carbon, nearest-neighbour hopping $-t$ and on-site energy zero. The host carbon $A_0$ is at the origin and belongs to sublattice $A$. The hydrogen orbital has amplitude $d$, on-site energy zero and coupling $V\neq0$ to $A_0$. Let $a$ be the carbon--carbon distance. Label the $B$ sites by integers $m,n$ with $m+n$ even:
\begin{equation}
x=\frac{\sqrt3}{2}\,a\,m,\qquad y=a\left(1+\frac{3n}{2}\right). \label{pos}
\end{equation}
The $A$ site with the same labels lies a distance $a$ below this $B$ site. Its neighbours are $B(m,n)$ and $B(m\pm1,n-1)$.

\subsection*{1. The adatom acts as a vacancy at zero energy}

At $E=0$ the equations on the hydrogen orbital and on $A_0$ read
\begin{equation}
V\psi_{A_0}=0,\qquad Vd-t\sum_{j=1}^{3}\psi_B(\boldsymbol\delta_j)=0, \label{H}
\end{equation}
where $\boldsymbol\delta_j$ are the three neighbours of $A_0$. The first forces $\psi_{A_0}=0$. The second fixes $d=ts/V$, where $s$ is the sum of the three neighbouring amplitudes, and puts no constraint on $s$. The carbon amplitudes therefore obey the equations of a lattice from which $A_0$ has been removed. Set $\psi_A=0$ everywhere, which solves the equations on the $B$ sites. The equations on the $A$ sites become
\begin{equation}
\psi_n(m)+\psi_{n-1}(m+1)+\psi_{n-1}(m-1)=s\,\delta_{m0}\,\delta_{n0}. \label{lat}
\end{equation}

\subsection*{2. Solution on the lattice}

A solution of \eqref{lat} is
\begin{equation}
\psi_n(m)=\frac{s}{2\pi^2}\int_0^{\pi}\!du\int_0^{2\pi}\!dw\;\frac{e^{imu+inw}}{1+2\cos u\,e^{-iw}}. \label{four}
\end{equation}
Inserting it into the left side of \eqref{lat} cancels the denominator, and the remaining average of $e^{imu+inw}$ is $\delta_{m0}\delta_{n0}$ for $m+n$ even. The denominator vanishes at two points per cell, $(u,w)=(\pi/3,\pi)$ and $(2\pi/3,0)$. There its $u$-derivative is real and nonzero and its $w$-derivative is imaginary and nonzero, so it vanishes linearly. The integrand is thus integrable in two dimensions, and by the Riemann--Lebesgue lemma $\psi$ tends to zero at large distance.

This decaying solution is unique for given $s$. The Fourier transform of the difference of two such solutions, multiplied by the denominator, is zero. The difference is therefore a sum of two plane waves times polynomials, which decays only if it vanishes. The same argument excludes a decaying part on sublattice $A$. Since a rotation by $2\pi/3$ about $A_0$ maps \eqref{lat} onto itself, uniqueness also makes $\psi$ invariant under it, and $\psi(\boldsymbol\delta_j)=s/3$.

Now let $n\ge0$ and write $c=2\cos u$. For $|c|<1$, expand $1/(1+ce^{-iw})=\sum_j(-c)^je^{-ijw}$; the $w$-integral picks $j=n$. For $|c|>1$ the expansion contains $e^{iw},e^{2iw},\dots$ and the $w$-integral vanishes. Hence
\begin{equation}
\psi_n(m)=\frac{s}{\pi}\int_{\pi/3}^{2\pi/3}\cos(mu)\,(-2\cos u)^n\,du\qquad(n\ge0). \label{row}
\end{equation}
The sine part drops out under $u\to\pi-u$, because $m+n$ is even.

\subsection*{3. Large distance: the $1/r$ law}

By the same symmetry, \eqref{row} is twice the real part of an integral over half the interval:
\begin{equation}
\psi_n(m)=\frac{2s}{\pi}(-1)^n\,\mathrm{Re}\int_{\pi/3}^{\pi/2}e^{\Phi}du,\qquad \Phi=imu+n\ln(2\cos u).
\end{equation}
Here $\Phi'=im-n\tan u$ and $\Phi''=-n\sec^2u$. For $n\ge2$ one integration by parts gives
\begin{equation}
\int_{\pi/3}^{\pi/2}e^{\Phi}du=\frac{e^{im\pi/3}}{\sqrt3\,n-im}+\int_{\pi/3}^{\pi/2}e^{\Phi}\,\frac{\Phi''}{\Phi'^2}\,du. \label{parts}
\end{equation}
On the interval $|\Phi'|^2\ge m^2+3n^2$, and $(2\cos u)^n\sec^2u=4(2\cos u)^{n-2}$. With $c$ as variable, $\int_{\pi/3}^{\pi/2}(2\cos u)^{n-2}du\le 1/[\sqrt3(n-1)]$. The last term of \eqref{parts} is therefore at most $(8/\sqrt3)/(m^2+3n^2)$, which is of order $a^2/r^2$. For $n=0$ the integral is elementary and equals the first term up to an imaginary part. For $n=1$, equation \eqref{lat} gives $\psi_1(m)=-\psi_0(m+1)-\psi_0(m-1)$ away from the source, which yields the same form up to order $1/m^2$.

By \eqref{pos}, $m=2x/(\sqrt3a)$, and $\sqrt3\,n$ may be replaced by $2y/(\sqrt3a)$ at the cost of another term of order $a^2/r^2$. Define $\mathbf K=(4\pi/(3\sqrt3a),0)$ and $\mathbf K'=-\mathbf K$. Since $m$ and $n$ have equal parity, $(-1)^ne^{im\pi/3}=e^{-2\pi im/3}=e^{-i\mathbf K\cdot\mathbf r}$. With the polar angle $\theta$ of $\mathbf r$ the result is
\begin{equation}
\psi_B(\mathbf r)=\frac{\sqrt3\,a\,s}{\pi}\,\frac{\sin(\mathbf K\cdot\mathbf r+\theta)}{r}+O\!\left(\frac{a^2}{r^2}\right), \label{main}
\end{equation}
or, with the valleys separated,
\begin{equation}
\psi_B(\mathbf r)\simeq\frac{i\sqrt3\,a\,s}{2\pi}\left[\frac{e^{i\mathbf K'\cdot\mathbf r}}{x+iy}-\frac{e^{i\mathbf K\cdot\mathbf r}}{x-iy}\right]. \label{valley}
\end{equation}
The minus sign belongs to the axes chosen here, with one bond of $A_0$ along $+y$.

The derivation covered $y>0$. Every $B$ site with $y<0$ reaches $y>0$ by a rotation through $\pm2\pi/3$ about $A_0$, which leaves $\psi$ unchanged. It also leaves \eqref{main} unchanged. A counterclockwise rotation adds $2\pi/3$ to $\theta$. It changes $\mathbf K\cdot\mathbf r$ by the same amount modulo $2\pi$ on all $B$ sites, because rotated $\mathbf K$ points differ by reciprocal lattice vectors. On the neighbour at $(0,a)$ this change is $-2\pi/3$. Equation \eqref{main} thus holds in all directions.

\subsection*{4. The $\sqrt3\times\sqrt3$ pattern}

Squaring \eqref{main} gives the leading density
\begin{equation}
|\psi_B|^2\simeq\frac{3a^2s^2}{2\pi^2r^2}\left[1-\cos(2\mathbf K\cdot\mathbf r+2\theta)\right]. \label{dens}
\end{equation}
A lattice translation changes $\mathbf K\cdot\mathbf r$ by a multiple of $2\pi/3$. At fixed $\theta$ the bracket therefore repeats on a superlattice with three times the cell area and period $3a$, which is $\sqrt3$ times the lattice constant $\sqrt3a$. The three $B$ sites of a supercell carry phases $2\pi/3$ apart, so the cosine averages to zero over them. With the primitive cell area $3\sqrt3a^2/2$, the averaged density per unit area is $s^2/(\sqrt3\pi^2r^2)$.

\subsection*{5. The norm grows logarithmically}

Integrating this density over an annulus already gives a logarithm. The constant beside it follows from summing whole rows. For $n=-p<0$ the $w$-integral in \eqref{four} receives a contribution from $|c|>1$, equal to $(-1)^{p-1}c^{-p}$. Parseval's theorem in each row, summed over $n=-M,\dots,M-1$, gives
\begin{equation}
W_M=\frac{s^2}{\pi}\left[\int_{|c|<1}\frac{1-c^{2M}}{1-c^2}\,du+\int_{|c|>1}\frac{1-c^{-2M}}{c^2-1}\,du\right],\quad 0<u<\pi. \label{strip}
\end{equation}
The integrand peaks at $u=\pi/3$ and $2\pi/3$. At a small distance $v$ from either point, $|1-c^2|\simeq2\sqrt3\,v$. Split each side at $v=\eta$, with $1/M\ll\eta\ll1$. The inner part is
\begin{equation}
\int_0^\eta\frac{1-e^{-2\sqrt3Mv}}{2\sqrt3\,v}\,dv\simeq\frac{\ln(2\sqrt3M\eta)+\gamma}{2\sqrt3},
\end{equation}
where $\gamma$ is Euler's constant. In the outer part the power of $c$ drops out, and the substitution $\tau=\tan u$ turns the integral into one over $1/|\tau^2-3|$, with value $\ln[\sqrt3/(2\eta)]/(2\sqrt3)$. The sum is $[\ln(3M)+\gamma]/(2\sqrt3)$, independent of $\eta$. There are four such sides, so
\begin{equation}
W_M=\frac{2s^2}{\sqrt3\,\pi}\left[\ln(3M)+\gamma\right]+o(1). \label{WM}
\end{equation}
These rows fill the strip $|y|<Y$ with $Y=3aM/2$, up to shifts of order $a$ that do not affect the limit, and $3M=2Y/a$. To pass to a disc of radius $L=Y$, subtract the part of the strip outside it. There the averaged density applies, with corrections that vanish as $L\to\infty$:
\begin{equation}
\frac{s^2}{\sqrt3\pi^2}\int_0^{2\pi}\ln\frac{1}{|\sin\theta|}\,d\theta=\frac{2s^2}{\sqrt3\,\pi}\ln2 .
\end{equation}
This removes the factor 2 in the logarithm. Including the hydrogen weight $d^2=(t/V)^2s^2$, the squared norm inside radius $L$ is
\begin{equation}
\mathcal N(L)=s^2\left\{\frac{t^2}{V^2}+\frac{2}{\sqrt3\,\pi}\left[\ln\frac La+\gamma\right]\right\}+o(1). \label{norm}
\end{equation}

The carbon part can be checked by hand. The $B$ sites closest to $A_0$ number three at $a$, three at $2a$, six at $\sqrt7a$, six at $\sqrt{13}a$ and three at $4a$. With amplitudes from \eqref{row} their weights add up to 0.735$\,s^2$, and the logarithmic term at $L=$ 4.2$\,a$ gives 0.740$\,s^2$.

\subsection*{6. Inverse participation ratio}

For the mode cut off at radius $L$, define $P(L)=\sum|\psi|^4/(\sum|\psi|^2)^2$, with the hydrogen orbital included in both sums. Since $|\psi|^4$ falls as $1/r^4$, the numerator converges to a finite value $Qs^4$. The disc holds $N_c\simeq4\pi L^2/(3\sqrt3a^2)$ carbon sites, so $\ln(L/a)=\tfrac12\ln N_c+\text{const}$. Therefore
\begin{equation}
P(L)\simeq\frac{Q\,s^4}{\mathcal N(L)^2}\;\longrightarrow\;\frac{3\pi^2Q}{\ln^2N_c}. \label{ipr}
\end{equation}
The state is not normalizable on the infinite sheet, so it is not a bound state. A state spread evenly over all carbon sites has $P=1/N_c$, which falls faster than \eqref{ipr}. The name quasi-localized refers to this intermediate behaviour.

\subsection*{7. Numbers for a hydrogen adatom}

Take a model sheet with an assumed bond length $a=$ 0.14 nm and an assumed coupling ratio $V/t=$ 2. The period of the pattern is then $3a=$ 0.420 nm.

Consider the row $n=14$, at height $22a=$ 3.08 nm above the adatom position in the plane of the sheet. Directly above it, at $m=0$, the integral \eqref{row} gives $\psi=$ 0.0240$\,s$, and the leading term of \eqref{main} gives 0.0251$\,s$. The density there is 0.52 percent of that on a nearest neighbour of the host carbon. On the adjacent $B$ sites of the row, $m=\pm2$, the density is 0.31 times the value at $m=0$, so the modulation persists at this distance.

Inside $L=$ 5 nm, equation \eqref{norm} without its $o(1)$ term gives $\mathcal N=$ 1.78$\,s^2$. Of this weight, 14 percent sits on the hydrogen orbital and 33 percent lies between $r=$ 1 nm and $r=$ 5 nm. Enlarging the disc to $L=$ 50 nm multiplies the number of carbon sites by 100, while by \eqref{ipr} the inverse participation ratio is multiplied by 0.459. In this model the adatom state thus carries a $\sqrt3\times\sqrt3$ pattern over several nanometres, and its participation ratio changes with size only through the logarithm.